\section*{Gauge-Invariant and Gauge-Dependent Parts of the Quadratic Wannier Spread}

\section{What localization can and cannot change}

Take the three $\sigma$ valence bands of a flat SiC sheet and build three sets of Wannier functions from them. One set, projected on carbon orbitals, has a total quadratic spread of $0.03628\ \mathrm{nm^2}$. A second, made from it by a smooth but arbitrary mixing of the bands, has $0.10372\ \mathrm{nm^2}$. A third, projected on bond orbitals, has $0.02566\ \mathrm{nm^2}$. Now subtract from each total the squared dipole matrix elements between different Wannier functions of the same set: $0.01127$, $0.07871$ and $0.00065\ \mathrm{nm^2}$. The remainder is $0.02501\ \mathrm{nm^2}$ in all three cases. This section derives that common remainder and shows what minimization does to the rest.

\subsection{Assumptions and conventions}

Let $J$ bands be separated by a gap, at every $\mathbf k$, from all other bands with which they can mix. The crystal has $N$ cells with periodic boundary conditions, and $N\to\infty$ at the end. Bloch states $\psi_{n\mathbf k}=e^{i\mathbf k\cdot\mathbf r}u_{n\mathbf k}$ are normalized to one per cell, and $\langle\cdots\rangle_{\mathbf k}$ is the average over the Brillouin zone. The Wannier functions are
\begin{equation}
|\mathbf Rn\rangle=\frac1N\sum_{\mathbf k}e^{-i\mathbf k\cdot\mathbf R}|\psi_{n\mathbf k}\rangle .
\label{wf}
\end{equation}
A gauge change replaces $\psi_{n\mathbf k}$ by $\sum_m\psi_{m\mathbf k}U_{mn}(\mathbf k)$ with $U$ unitary. We admit gauges in which the states are smooth and periodic in $\mathbf k$, so that the functions (\ref{wf}) decay fast enough for all moments used below. Such gauges require the Chern numbers of the group to vanish; otherwise the construction fails at this point.

The projector $P=\sum_{\mathbf Rn}|\mathbf Rn\rangle\langle\mathbf Rn|$ does not depend on the gauge. Let $Q=1-P$ and $\bar{\mathbf r}_n=\langle\mathbf 0n|\mathbf r|\mathbf 0n\rangle$. The total spread is
\begin{equation}
\Omega=\sum_{n=1}^{J}\left[\langle\mathbf 0n|r^2|\mathbf 0n\rangle-|\bar{\mathbf r}_n|^2\right].
\label{def}
\end{equation}

\subsection{The separation}

Write $r^2=\sum_\alpha r_\alpha r_\alpha$ and insert $1=P+Q$ between the two factors:
\begin{equation}
\langle\mathbf 0n|r^2|\mathbf 0n\rangle=\sum_\alpha\langle\mathbf 0n|r_\alpha Qr_\alpha|\mathbf 0n\rangle+\sum_{\mathbf Rm}|\langle\mathbf Rm|\mathbf r|\mathbf 0n\rangle|^2 .
\label{insert}
\end{equation}
The term $(\mathbf R,m)=(\mathbf 0,n)$ of the last sum is $|\bar{\mathbf r}_n|^2$, which (\ref{def}) subtracts. Therefore
\begin{align}
\Omega&=\Omega_I+\widetilde\Omega,\label{split}\\
\Omega_I&=\sum_{n\alpha}\langle\mathbf 0n|r_\alpha Qr_\alpha|\mathbf 0n\rangle,\label{oi}\\
\widetilde\Omega&=\sum_n\sum_{(\mathbf R,m)\ne(\mathbf 0,n)}|\langle\mathbf Rm|\mathbf r|\mathbf 0n\rangle|^2 .\label{ot}
\end{align}
Both parts are nonnegative: the first is a sum of squared norms $\|Qr_\alpha|\mathbf 0n\rangle\|^2$, the second a sum of squared moduli.

\subsection{Why the first part is invariant}

It is tempting to call (\ref{oi}) a trace and stop, but that argument would prove too much. The sum $\sum_{n\alpha}\langle\mathbf 0n|r_\alpha Pr_\alpha|\mathbf 0n\rangle$ looks like a trace as well, yet relabelling one function by a lattice vector $\mathbf L$ changes it by $2\mathbf L\cdot\bar{\mathbf r}_n+L^2$. The reason is that $\mathbf r$ is not periodic: a translation $T_{\mathbf L}$ gives $T_{\mathbf L}^\dagger\mathbf rT_{\mathbf L}=\mathbf r+\mathbf L$.

With $Q$ in the middle the difficulty disappears. Since $QP=0$,
\begin{equation}
K_\alpha\equiv Qr_\alpha P=Q(r_\alpha P-Pr_\alpha)=Q[r_\alpha,P].
\label{K}
\end{equation}
The constant $L_\alpha$ drops out of the commutator, so $K_\alpha$ and $K_\alpha^\dagger K_\alpha$ are lattice periodic. A periodic operator is diagonal in $\mathbf k$; let $t(\mathbf k)$ be the $J\times J$ matrix of $\sum_\alpha K_\alpha^\dagger K_\alpha$ between the Bloch states. By (\ref{wf}),
\begin{equation}
\Omega_I=\sum_n\langle\mathbf 0n|\sum_\alpha K_\alpha^\dagger K_\alpha|\mathbf 0n\rangle=\langle\operatorname{tr}t(\mathbf k)\rangle_{\mathbf k}.
\label{trace}
\end{equation}
A gauge change turns $t$ into $U^\dagger tU$, whose trace is the same. Thus $\Omega_I$ is a property of the subspace, and at fixed $P$ minimizing $\Omega$ is the same task as minimizing $\widetilde\Omega$.

The condition ``at fixed $P$'' matters. If the wanted bands are entangled with others, a subspace must first be selected at each $\mathbf k$. That selection changes $P$ and can change $\Omega_I$.

In an orthonormal basis of sites $i$ with diagonal positions $\mathbf r_i$, the invariant needs no Wannier functions at all. We have $[P,r_\alpha]=Pr_\alpha Q-Qr_\alpha P$. The cross terms in its squared norm vanish because $PQ=0$, and the two remaining terms are equal, so the squared norm per cell, summed over $\alpha$, is $2\Omega_I$. The matrix elements of the commutator are $P_{ij}(\mathbf r_j-\mathbf r_i)$. Hence
\begin{equation}
\Omega_I=\frac12\sum_{i\in\text{cell}}\sum_j|P_{ij}|^2|\mathbf r_i-\mathbf r_j|^2 .
\label{site}
\end{equation}
$\Omega_I$ measures how far the density matrix reaches.

\subsection{Reciprocal-space forms}

Let $\partial_\alpha=\partial/\partial k_\alpha$. Because $r_\alpha e^{i\mathbf k\cdot\mathbf r}=-i\partial_\alpha e^{i\mathbf k\cdot\mathbf r}$, and the average of the derivative of a periodic function is zero, integration by parts gives
\begin{equation}
r_\alpha|\mathbf 0n\rangle=\frac1N\sum_{\mathbf k}e^{i\mathbf k\cdot\mathbf r}\,|i\partial_\alpha u_{n\mathbf k}\rangle .
\label{ract}
\end{equation}
Projecting with $Q$ and taking the norm yields, with $Q_{\mathbf k}=1-\sum_n|u_{n\mathbf k}\rangle\langle u_{n\mathbf k}|$,
\begin{equation}
\Omega_I=\Big\langle\sum_{n\alpha}\langle\partial_\alpha u_n|Q_{\mathbf k}|\partial_\alpha u_n\rangle\Big\rangle_{\mathbf k}.
\label{metric}
\end{equation}
To evaluate this without derivatives of states, let $v$ be a band in the group and $c$ one outside it. Differentiate $H_{\mathbf k}u_v=E_vu_v$ and project on $u_c$. The term with $\partial_\alpha E_v$ vanishes by orthogonality, leaving
\begin{equation}
\langle u_c|\partial_\alpha u_v\rangle=\frac{\langle u_c|\partial_\alpha H_{\mathbf k}|u_v\rangle}{E_v-E_c}.
\label{pt}
\end{equation}
Then $\Omega_I$ is the zone average of the squared moduli of (\ref{pt}), summed over $v$, $c$ and $\alpha$. Denominators within the group do not occur, so crossings inside the group do no harm. A small gap to the outside bands can make $\Omega_I$ large.

Practical calculations have states on a mesh. Let $M_{mn}=\langle u_{m\mathbf k}|u_{n,\mathbf k+\mathbf b}\rangle$. Then
\begin{equation}
J-\sum_{mn}|M_{mn}|^2=\sum_n\langle u_{n,\mathbf k+\mathbf b}|Q_{\mathbf k}|u_{n,\mathbf k+\mathbf b}\rangle ,
\label{leak}
\end{equation}
and $Q_{\mathbf k}u_{n,\mathbf k+\mathbf b}=Q_{\mathbf k}\,\mathbf b\cdot\nabla u_{n\mathbf k}+O(b^2)$. Choose weights with $\sum_{\mathbf b}w_bb_\alpha b_\beta=\delta_{\alpha\beta}$; for the six shortest steps of a hexagonal mesh, $w_b=1/(3b^2)$. Comparison with (\ref{metric}) gives
\begin{equation}
\Omega_I=\Big\langle\sum_{\mathbf b}w_b\Big(J-\sum_{mn}|M_{mn}|^2\Big)\Big\rangle_{\mathbf k}+O(b^2).
\label{mesh}
\end{equation}
The cubic terms cancel between $\mathbf b$ and $-\mathbf b$; the quartic ones, times $w_b\propto b^{-2}$, leave the stated error.

For the other part, define $\mathbf A_{mn}(\mathbf k)=i\langle u_m|\nabla u_n\rangle$, a Hermitian matrix. From (\ref{wf}) and (\ref{ract}),
\begin{equation}
\langle\mathbf Rm|\mathbf r|\mathbf 0n\rangle=\langle e^{i\mathbf k\cdot\mathbf R}\mathbf A_{mn}\rangle_{\mathbf k},\qquad
\mathbf A_{mn}=\sum_{\mathbf R}e^{-i\mathbf k\cdot\mathbf R}\langle\mathbf Rm|\mathbf r|\mathbf 0n\rangle .
\label{fourier}
\end{equation}
In particular $\bar{\mathbf r}_n=\langle\mathbf A_{nn}\rangle_{\mathbf k}$. Parseval's theorem applied to (\ref{ot}) gives
\begin{equation}
\widetilde\Omega=\underbrace{\Big\langle\sum_{m\ne n}|\mathbf A_{mn}|^2\Big\rangle_{\mathbf k}}_{\Omega_{OD}}+\underbrace{\Big\langle\sum_n|\mathbf A_{nn}-\bar{\mathbf r}_n|^2\Big\rangle_{\mathbf k}}_{\Omega_D}.
\label{odd}
\end{equation}
The first term couples different bands of the gauge; the second measures how unevenly the phase of each band turns across the zone.

\subsection{The condition for a stationary spread}

Take $U=1+W$ with $W(\mathbf k)$ small, antihermitian and periodic. Inserting the new states in the definition of $\mathbf A$ gives $A_\alpha\to U^\dagger A_\alpha U+iU^\dagger\partial_\alpha U$, so to first order
\begin{equation}
\delta A_\alpha=[A_\alpha,W]+i\partial_\alpha W .
\label{da}
\end{equation}
Let $D_\alpha$ be the constant diagonal matrix of the centres $\bar r_{n\alpha}$. By (\ref{odd}), $\widetilde\Omega=\sum_\alpha(\langle\operatorname{tr}A_\alpha^2\rangle_{\mathbf k}-\operatorname{tr}D_\alpha^2)$. Since $\operatorname{tr}A_\alpha[A_\alpha,W]=0$, integration by parts gives
\begin{equation}
\delta\langle\operatorname{tr}A_\alpha^2\rangle_{\mathbf k}=2\langle\operatorname{tr}A_\alpha\,i\partial_\alpha W\rangle_{\mathbf k}=-2\langle\operatorname{tr}(i\partial_\alpha A_\alpha)W\rangle_{\mathbf k}.
\end{equation}
The derivative in (\ref{da}) averages to zero in the centres, so
\begin{equation}
\delta\operatorname{tr}D_\alpha^2=2\langle\operatorname{tr}D_\alpha[A_\alpha,W]\rangle_{\mathbf k}=2\langle\operatorname{tr}[D_\alpha,A_\alpha]W\rangle_{\mathbf k},
\end{equation}
the last step by cyclic permutation. Subtracting,
\begin{equation}
\delta\Omega=\delta\widetilde\Omega=-2\langle\operatorname{tr}GW\rangle_{\mathbf k},\qquad G=\sum_\alpha\left(i\partial_\alpha A_\alpha+[D_\alpha,A_\alpha]\right).
\label{grad}
\end{equation}
$G$ is antihermitian. The choice $W=-\epsilon G$ with small $\epsilon>0$ gives $\delta\Omega=2\epsilon\langle\operatorname{tr}G^2\rangle_{\mathbf k}=-2\epsilon\langle\operatorname{tr}G^\dagger G\rangle_{\mathbf k}\le0$, a descent direction.

In (\ref{fourier}), $i\nabla$ multiplies the term $\mathbf R$ by $\mathbf R$. The Fourier coefficients of $G$ are therefore
\begin{equation}
G_{mn}(\mathbf R)=(\mathbf R+\bar{\mathbf r}_m-\bar{\mathbf r}_n)\cdot\langle\mathbf Rm|\mathbf r|\mathbf 0n\rangle .
\label{orth}
\end{equation}
The bracket is the vector from the centre of $|\mathbf 0n\rangle$ to that of $|\mathbf Rm\rangle$. At a stationary point the dipole element between any two Wannier functions is orthogonal to the line joining their centres. Saddle points and local minima satisfy this too, so a vanishing gradient does not prove a global minimum.

\subsection{One dimension, one band, and the general obstacle}

In one dimension, with lattice constant $a$, $\widetilde\Omega$ can be removed entirely. We need a periodic $U$ for which the new connection is a constant diagonal matrix $D$, that is, $\partial U=iAU-iUD$. Let $T$ solve $\partial T=iAT$ with $T(0)=1$; it is unitary because $A$ is Hermitian. Then
\begin{equation}
U(k)=T(k)\,V\,e^{-iDk}
\label{oned}
\end{equation}
solves the equation for any constant unitary $V$. Periodicity requires $T(2\pi/a)V=Ve^{2\pi iD/a}$. This holds if the columns of $V$ are eigenvectors of the unitary matrix $T(2\pi/a)$ and $D$ contains its phases times $a/2\pi$. By (\ref{odd}), $\widetilde\Omega=0$; the functions are eigenfunctions of $PxP$.

In two dimensions $\widetilde\Omega=0$ would make $PxP$ and $PyP$ diagonal in the same basis, so they would have to commute. On a state with Bloch amplitudes $f_n(\mathbf k)$ they act as $i\partial_x+A_x$ and $i\partial_y+A_y$, and
\begin{equation}
[i\partial_x+A_x,\,i\partial_y+A_y]=i(\partial_xA_y-\partial_yA_x)+[A_x,A_y]\equiv iF .
\label{curv}
\end{equation}
$F$ is the non-Abelian Berry curvature. Where it is nonzero, $\widetilde\Omega$ cannot vanish. The same argument holds for each pair of axes in three dimensions.

For a single band in two dimensions the minimum can be written down. A phase change $U=e^{i\varphi}$ gives $\mathbf A\to\mathbf A-\nabla\varphi$. In Fourier coefficients, $\mathbf A_{\mathbf R}\to\mathbf A_{\mathbf R}+i\mathbf R\varphi_{\mathbf R}$: the part along $\mathbf R$ can be cancelled, while the transverse part cannot be altered. From (\ref{curv}), $|F_{\mathbf R}|=|R_xA_{\mathbf R,y}-R_yA_{\mathbf R,x}|$, which is $R$ times the transverse part. Hence
\begin{equation}
\widetilde\Omega_{\min}=\sum_{\mathbf R\ne\mathbf 0}\frac{|F_{\mathbf R}|^2}{R^2}\qquad(J=1).
\label{single}
\end{equation}
What survives is set by the variation of the curvature over the zone.

\subsection{The $\sigma$ bands of a SiC sheet}

The model has $s$, $p_x$ and $p_y$ orbitals on each atom of a flat honeycomb lattice with $a=0.31$ nm, hence a bond length $b_0=a/\sqrt3=0.179$ nm. The levels are $-14$ and $-7$ eV on Si and $-19$ and $-11$ eV on C. The nearest-neighbour hoppings are $-3$ ($ss\sigma$), $3.5$ ($sp\sigma$), $5$ ($pp\sigma$) and $-1.5$ eV ($pp\pi$). Mirror symmetry in the plane forbids mixing with the $\pi$ bands. The gap between the lower and upper $\sigma$ bands is 7.5 eV; it is not the band gap of the sheet, since the $\pi$ bands are left out. The position operator is taken diagonal on the atoms, so the spreads are those of the site amplitudes.

The band sum from (\ref{pt}) and the projector formula (\ref{site}) both give $\Omega_I=0.025014\ \mathrm{nm^2}$. In the carbon-orbital gauge, (\ref{odd}) reads $\widetilde\Omega=0.01095+0.00032=0.01127\ \mathrm{nm^2}$, nearly all of it interband. Descent from the arbitrarily mixed gauge and descent from the bond-orbital gauge both end at
\begin{equation}
\Omega=0.025014+0.000548=0.025562\ \mathrm{nm^2}.
\label{num}
\end{equation}
Agreement of two starts supports, but does not prove, that this is the global minimum. From the mixed gauge the norm of $G$ fell from $8\times10^{-2}$ to $4\times10^{-8}\ \mathrm{nm^2}$, as (\ref{orth}) demands. The gauge-dependent part is now 2.1\% of the total, so no further gauge change could reduce $\Omega$ by more than that.

The remaining part cannot be zero here: the commutator (\ref{curv}) has a root-mean-square norm of $4.3\times10^{-3}\ \mathrm{nm^2}$. This number shows the obstruction; it is not a lower bound on $\widetilde\Omega$. On a one-dimensional slice, with the second wave-vector component held fixed, descent took $\widetilde\Omega$ from $4.8\times10^{-2}$ to below $10^{-18}\ \mathrm{nm^2}$, in accord with (\ref{oned}).

The minimized functions have centres $0.0667$ nm from a carbon atom. A function confined to the two atoms of one bond, with weight $w$ on C, has its centre at $(1-w)b_0$ from C and a spread $w(1-w)b_0^2$. The computed distance would mean $1-w=0.0667/0.179=0.373$, and three such functions would have
\begin{equation}
3\times0.627\times0.373\times(0.179\ \mathrm{nm})^2=0.0225\ \mathrm{nm^2}.
\label{two}
\end{equation}
This is 12\% below (\ref{num}). The difference shows that the functions have amplitude beyond their two atoms.

The mesh formula (\ref{mesh}) gives $0.02443\ \mathrm{nm^2}$ on a $9\times9$ mesh and $0.02495\ \mathrm{nm^2}$ on a $27\times27$ mesh, which is 2.3\% and 0.26\% below the band sum. The errors differ by a factor 8.8, close to the 9 expected from a threefold finer spacing. At the coarser mesh the error in $\Omega_I$ exceeds the whole of the minimized $\widetilde\Omega$, so total spreads should be compared on the same mesh.

\subsection{How far the numbers can be trusted}

One omission was estimated: the size of the orbitals. Slater-rule orbitals have $\langle r^2\rangle=0.0205\ \mathrm{nm^2}$ on Si and $0.0080\ \mathrm{nm^2}$ on C, and on-site $s$--$p$ dipoles $d$ of 0.077 and 0.047 nm. Including both and minimizing again gives $\Omega_I=0.0306$ and $\widetilde\Omega=0.0016\ \mathrm{nm^2}$: the invariant part rises by 22\%, and the gauge-dependent part nearly triples. The rise is modest because two effects oppose each other. The widths add spread, but an $sp^2$ hybrid $(s+\sqrt2\,p)/\sqrt3$ has its centre displaced by $2\sqrt2\,d/3$, here 0.073 nm on Si and 0.044 nm on C. The two hybrids of a bond lean towards each other. For ideal $sp^2$ hybrids this shortens the distance between the two centres from 0.179 to about 0.062 nm; the hybrids in the minimized functions have somewhat different $s$--$p$ ratios, so for them this value is only a guide. Each hybrid is also narrower about its own centre than about its atom, by the square of its displacement. For pure $sp^2$ hybrids with the weights of (\ref{two}), the widths alone would add about $0.038\ \mathrm{nm^2}$ to the total spread, and the displacements take back about $0.029\ \mathrm{nm^2}$. Interatomic overlap and dipoles are still missing, so even these values are estimates.

A small common change of the hoppings matters less. Reducing all of them by 10\%, with levels and geometry fixed, raises $\Omega_I$ by 0.5\%. Larger changes, and changes of one hopping alone, were not tested.

The parameters are round values in the rough regime of $sp^2$-bonded SiC, not a fit. The SiC used in power devices is a different structure: a tetrahedral crystal with a bond length of roughly 0.19 nm and four bonds per formula unit, in which the separation into $\sigma$ and $\pi$ bands is lost. The two-atom estimate (\ref{two}), with the same $w$ assumed, would become $4\times0.627\times0.373\times(0.19\ \mathrm{nm})^2\approx0.034\ \mathrm{nm^2}$, about half as much again. The separation (\ref{split}) carries over to that crystal under the assumptions stated at the start; the numbers of the sheet do not. The full set of values is in the numerical output that follows.

\section*{Computed values}
\begin{verbatim}
Lattice constant: 0.310 nm; bond 0.1790 nm
Si levels s, p: -14.0, -7.0 eV
C levels s, p: -19.0, -11.0 eV
Hoppings ss, sp, pp-sigma, pp-pi: -3.0, 3.5, 5.0, -1.5 eV
k mesh: 27 x 27; sigma-sigma gap: 7.459 eV
Smallest singular value, C trial: 0.633; bond: 0.943
Omega_I, band sum: 0.02501438 nm^2
Omega_I, real-space projector: 0.02501438 nm^2
C-orbital gauge: Omega 0.03628445, tilde 0.01127007, difference 0.02501438 nm^2
twisted gauge: Omega 0.10372081, tilde 0.07870642, difference 0.02501438 nm^2
bond-orbital gauge: Omega 0.02566213, tilde 0.00064774, difference 0.02501438 nm^2
minimized from twisted: Omega 0.02556209, tilde 0.00054770, difference 0.02501438 nm^2
minimized from bond: Omega 0.02556209, tilde 0.00054770, difference 0.02501438 nm^2
Omega_OD, C gauge, dipoles: 0.01095389; connection: 0.01095389 nm^2
Omega_D, C gauge, dipoles: 0.00031617; connection: 0.00031617 nm^2
Omega_D at minimum: 0.00000626 nm^2
Tilde share of Omega at minimum: 2.143 %
Descent steps from twisted, bond gauge: 19, 11
Gradient norm at start, end: 8.188e-02, 4.353e-08 nm^2
Slope of Omega, formula: 0.03764681; numeric: 0.03764681 nm^2
Centre-to-C distances at minimum: 0.06669, 0.06669, 0.06669 nm
Norm of [PxP,PyP], band sum: 4.3350e-03; dipoles: 4.3350e-03 nm^2
1D slice tilde, start: 4.7596e-02; minimized: 6.1715e-19 nm^2
Omega_I by overlaps, 9 x 9 mesh: 0.02443353 nm^2
Omega_I by overlaps, 27 x 27 mesh: 0.02494827 nm^2
Mesh error ratio (spacing ratio 3): 8.786
Slater Si: s-p dipole 0.0773 nm, <r^2> 0.02049 nm^2
Slater C: s-p dipole 0.0470 nm, <r^2> 0.00795 nm^2
With orbital size, minimized: Omega 0.032177 nm^2
With orbital size: Omega_I 0.030592, tilde 0.001585 nm^2
Omega_I with hoppings reduced by 10 %: 0.02513116 nm^2
Relative change of Omega_I: 0.47 %
\end{verbatim}
